\section*{Bounds on neglected terms in ab initio surface phase diagrams}

\section{Problem}

A solid surface is in equilibrium with a diatomic gas at temperature $T$ and pressure $p$. A surface phase diagram is drawn from total energies alone: for each candidate structure the surface energy is computed as a function of the chemical potential $\mu$ of a gas atom, and the lowest line is taken as the stable phase. The gas is treated fully, so that $\mu$ contains its translations, rotations and vibrations. On the solid side, three things are left out: the term $pV$, the vibrational free energy, and the entropy of arranging adatoms on their sites.

Take a model surface with one adsorption site per area $a=10\ \text{\AA}^2$, at $T=600$~K and $p=1$~atm.
\begin{enumerate}
\item How large is the pressure term, and at what pressure would it matter?
\item Three vibrational modes per site, each of quantum $\hbar\omega=30$~meV, soften to $r\omega$ when a site is covered. Bound the resulting change in surface energy for $r=0.7$ and $r=0.5$. What changes if adsorption creates new modes?
\item Bound the configurational term. Where in the diagram does it matter?
\item By what factor can the vibrational term move a phase boundary in pressure?
\end{enumerate}

Vibrations are taken as harmonic, the electrons stay in their ground state, and the gas is ideal. Boltzmann's constant is $k$, and $kT=51.70$~meV at 600~K. All areas refer to one face; for a slab with two equal faces, the excess is divided by two.

\section{The pressure term}

Let the slab contain $N$ formula units of the solid and $N_{\rm g}$ further atoms from the gas. With $g$ the Gibbs energy of one formula unit of bulk solid, the surface energy $\gamma$ is defined by
\begin{equation}
A\gamma=G_{\rm slab}(T,p)-N g(T,p)-N_{\rm g}\mu .
\label{gamma}
\end{equation}
The pressure of the gas also enters through $\mu$, but the diagram keeps that dependence. The neglected part is the change of $G_{\rm slab}-Ng$ with $p$ at fixed $\mu$.

For either solid body, $G(p)=\min_V[F(V)+pV]$, where $F$ is its Helmholtz energy. Let $V_*$ be the volume at the minimum. Then
\begin{equation}
\frac{dG}{dp}=\left[F'(V_*)+p\right]\frac{dV_*}{dp}+V_*=V_*,
\end{equation}
because the bracket vanishes at the minimum. Applying this to the slab and to the bulk, and neglecting the lateral compression of the solid so that $A$ stays fixed, gives
\begin{equation}
\left(\frac{\partial\gamma}{\partial p}\right)_{\mu}=w,\qquad
w=\frac{V_{\rm slab}-N v_{\rm bulk}}{A},
\end{equation}
and therefore
\begin{equation}
\Delta\gamma_{p}=\int_0^p w\,dp'=p\,w(0)+O(p^2).
\label{pw}
\end{equation}
The volume of the solid interior has cancelled. Lateral compression would add a further term, also linear in $p$ and proportional to the compressibility of the solid; it is left out here, and the stack used below has a fixed area. What remains is an excess thickness, comparable with the thickness of an adlayer. Its value depends on where the outer boundary of the slab is drawn, so $w=3$~\AA\ is an order of magnitude.

One atmosphere is $6.32\times10^{-4}$~meV/\AA$^3$. Hence
\begin{equation}
p\,w=(6.32\times10^{-4})(3)\approx0.002\ \text{meV/\AA}^2 .
\end{equation}
The term reaches 1~meV/\AA$^2$ near 530~atm. It is negligible at ordinary pressures, but it is not zero by principle.

Equation~(\ref{pw}) was tested on a stack of ten layers with first- and second-neighbour forces, relaxed under 1000~atm. Its excess thickness, both faces together, is 2.563~\AA. The linear formula gives 1.6208~meV/\AA$^2$ and the relaxed enthalpies give 1.6212~meV/\AA$^2$. Since the full change is the integral of $w$ over pressure, the slightly larger value means that the excess thickness of this stack grows a little under pressure.

\section{The vibrational term}

\subsection{One mode}

The levels of a harmonic mode are $\hbar\omega(j+\tfrac12)$. Summing the geometric series gives the partition function
\begin{equation}
Z=\frac{e^{-\hbar\omega/2kT}}{1-e^{-\hbar\omega/kT}}
=\frac{1}{2\sinh(\hbar\omega/2kT)},
\end{equation}
so the free energy is
\begin{equation}
f(\omega)=-kT\ln Z=kT\ln\left[2\sinh\frac{\hbar\omega}{2kT}\right].
\label{f}
\end{equation}
Its response to a relative change of frequency is
\begin{equation}
\frac{\partial f}{\partial\ln\omega}
=\omega\,kT\,\frac{\hbar}{2kT}\coth\frac{\hbar\omega}{2kT}
=\frac{\hbar\omega}{2}\coth\frac{\hbar\omega}{2kT}\equiv U(\omega),
\end{equation}
which is the mean energy of the mode.

To bound $U$, put $y=\hbar\omega/2kT$, so that $U=kT\,y\coth y$. First,
\begin{equation}
\frac{d}{dy}(y\coth y)=\coth y-\frac{y}{\sinh^2y}
=\frac{\tfrac12\sinh2y-y}{\sinh^2y}>0 ,
\end{equation}
since $\sinh 2y>2y$. Thus $U$ increases with $\omega$ from its classical value $kT$. Second, $y\coth y\le1+y^2/3$. To see this, compare the power series of $y\cosh y$ and $(1+y^2/3)\sinh y$. After multiplication by $(2j+1)!$, the coefficients of $y^{2j+1}$ are $2j+1$ and $1+2j(2j+1)/3$. The second minus the first is $4j(j-1)/3\ge0$ for every integer $j\geq0$. Therefore
\begin{equation}
kT\le U(\omega)\le kT+\frac{(\hbar\omega)^2}{12kT}.
\end{equation}

Now let the frequency fall from $\omega$ to $r\omega$, with $r<1$. Integrating over $\ln\omega'$,
\begin{equation}
f(\omega)-f(r\omega)=\int_{\ln r\omega}^{\ln\omega}U(\omega')\,d\ln\omega' .
\end{equation}
The interval has length $|\ln r|$ and $U$ increases along it, so
\begin{equation}
|\ln r|\,U(r\omega)\le f(\omega)-f(r\omega)\le|\ln r|\,U(\omega).
\end{equation}
For $n$ such modes per site,
\begin{equation}
|\Delta\gamma_{\rm vib}|\le\frac{n|\ln r|\,U(\omega)}{a}.
\label{vib}
\end{equation}
If a mode stiffens instead, the larger of its two frequencies goes into $U$.

In the example $U=53.15$~meV at 600~K, little above $kT$. For $r=0.5$,
\begin{equation}
|\Delta\gamma_{\rm vib}|\le\frac{3(0.693)(53.15)}{10}
\approx11.05\ \text{meV/\AA}^2 ,
\end{equation}
while the change itself is $-10.9$~meV/\AA$^2$. For $r=0.7$ the bound is 5.7 and the change $-5.6$~meV/\AA$^2$. The sign is negative because a softer mode has more closely spaced levels and a lower free energy.

The size of the term depends on both $r$ and $T$. With three modes per 10~\AA$^2$, the change reaches 10~meV/\AA$^2$ in magnitude at about 1080~K for $r=0.7$ and already at about 550~K for $r=0.5$. At 1000~K, halving the frequencies gives $-18$~meV/\AA$^2$.

\subsection{Modes that spread into the solid}

Surface atoms are coupled to the layers below, so one may doubt that a softened bond counts as one softened mode. A chain of equal masses $m$, fixed at one end, answers this for a strictly one-dimensional solid, in which each atom is held only by the bonds along the chain. With displacements $u_j$, $u_0=0$ and spring constants $\kappa_j$, the potential energy is
\begin{equation}
\Phi=\frac12\sum_j\kappa_j(u_j-u_{j-1})^2 .
\end{equation}
The change from the $u_j$ to the extensions $u_j-u_{j-1}$ is a triangular matrix with unit diagonal, hence with determinant one. The determinant of the force-constant matrix is thus $\prod_j\kappa_j$. Let $D$ be that matrix divided by $m$; its eigenvalues are $\omega_i^2$.

For small $x$, $\ln[2\sinh(x/2)]=\ln x+x^2/24+O(x^4)$. Summing Eq.~(\ref{f}) over the modes gives
\begin{equation}
F=\frac{kT}{2}\ln\det D+\frac{\hbar^2}{24kT}\,{\rm Tr}\,D+\text{const}+\dots
\end{equation}
Multiply the outer spring constant by $r^2$. Then $\det D$ is multiplied by $r^2$, and
\begin{equation}
\Delta F=kT\ln r+\frac{\hbar^2\,\Delta{\rm Tr}D}{24kT}+\dots
\end{equation}
In the chain, the classical part is that of a single mode softened by $r$, however the true modes are mixed. This is the extreme case. In a general harmonic solid, let $K$ be the rank-one part of $D$ due to the weakened bond and $\lambda$ the nonzero eigenvalue of $D^{-1}K$. Then $\det D$ is multiplied by $1-(1-r^2)\lambda$. Since $D-K$ has no negative eigenvalue, $\lambda\le1$, with equality when removing the bond sets the atom free, as in the chain. If lateral bonds also hold the atom, $\lambda<1$ and the classical change is smaller in magnitude than $kT|\ln r|$.

For equal springs $\kappa$ with $\hbar\sqrt{\kappa/m}=30$~meV and $r=0.5$, the classical part is $-35.84$~meV. The outer spring appears in two diagonal elements of $D$, so $\hbar^2\Delta{\rm Tr}D=2(0.25-1)(30)^2=-1350$~meV$^2$. The correction is $-1350/[24(51.70)]=-1.09$~meV, and the sum is $-36.93$~meV. Diagonalizing a chain of 30 atoms gives $-36.92$~meV. The quantum correction is twice that of an isolated 30~meV mode, whose squared frequency would enter the trace only once, and the total slightly exceeds the single-mode bound $|\ln r|\,U=(0.693)(53.15)=36.84$~meV. For coupled modes, Eq.~(\ref{vib}) evaluated with the frequency of the bond is thus a close estimate in this example, not a strict bound.

\subsection{New modes}

Equation~(\ref{vib}) compares a mode with a partner. The vibrations of an adatom against the surface have no partner on the clean surface. Treated as independent oscillators, each contributes its whole $f$; the new bond also acts on the surface atom below and shifts the modes of the solid, which the numbers here leave out. Three new modes of 60~meV give $8.2$, $3.2$ and $-8.8$~meV/\AA$^2$ at 300, 600 and 1000~K. The sign changes because $f=\hbar\omega/2+kT\ln(1-e^{-\hbar\omega/kT})$: the zero-point part is positive, and the thermal part is negative and grows in size with $T$. By Eq.~(\ref{f}) the two cancel where $2\sinh(\hbar\omega/2kT)=1$, that is at $\hbar\omega\approx0.96\,kT$. Such terms must be added to those from softened modes.

For a stiff mode, $\hbar\omega\gg kT$, Eq.~(\ref{f}) tends to $\hbar\omega/2$. A single new mode of 400~meV then costs
\begin{equation}
\frac{400/2}{10}=20\ \text{meV/\AA}^2 ,
\end{equation}
and this does not vanish on cooling. New stiff modes should be computed explicitly.

\section{The configurational term}

\subsection{A general bound}

Consider $M$ sites, each empty or occupied. Configuration $c$ has energy $E_c$ relative to the clean surface and $N_c$ adatoms; set $W_c=E_c-\mu N_c$. Relative to the clean surface, the surface energy with all configurations included is
\begin{equation}
\gamma=-\frac{kT}{Ma}\ln\sum_c e^{-W_c/kT},
\end{equation}
whereas the diagram uses $\gamma_0=W_0/(Ma)$, where $W_0$ is the smallest $W_c$. Taking the largest term out of the sum,
\begin{equation}
\gamma_0-\gamma=\frac{kT}{Ma}\ln\sum_c e^{-(W_c-W_0)/kT}.
\label{conf}
\end{equation}
One term of this sum equals one, and none of the $2^M$ terms exceeds one. The sum lies between $1$ and $2^M$, so
\begin{equation}
0\le\gamma_0-\gamma\le\frac{kT\ln2}{a}.
\end{equation}
This holds for any interaction between adatoms. At 600~K the upper limit is $(51.70)(0.693)/10=3.6$~meV/\AA$^2$.

The bound can be sharpened away from a boundary. Suppose that changing the occupation of any $m$ sites of the lowest configuration costs at least $md$, with $d\ge0$. There are $\binom{M}{m}$ ways to choose these sites, so
\begin{equation}
\sum_c e^{-(W_c-W_0)/kT}\le\sum_{m=0}^{M}\binom{M}{m}e^{-md/kT}
=\left(1+e^{-d/kT}\right)^M ,
\end{equation}
\begin{equation}
\gamma_0-\gamma\le\frac{kT}{a}\ln\left(1+e^{-d/kT}\right).
\label{gap}
\end{equation}
Once $d$ is several $kT$, the term is exponentially small.

\subsection{Independent sites}

If each adatom has energy $\varepsilon$ and they do not interact, changing one site costs $d=|\mu-\varepsilon|$ and the costs add. Equation~(\ref{gap}) is then an equality. The boundary between the clean and covered surfaces lies at $\mu=\varepsilon$, where the error takes its maximum, 3.6~meV/\AA$^2$. At a distance of 200~meV it has fallen to 0.11~meV/\AA$^2$.

The sharp line in the diagram is in truth a gradual filling. The coverage is
\begin{equation}
\theta=\frac{1}{1+e^{(\varepsilon-\mu)/kT}},\qquad
\mu-\varepsilon=kT\ln\frac{\theta}{1-\theta}.
\end{equation}
Between $\theta=0.1$ and $0.9$, $\mu$ rises by $2kT\ln9=227$~meV. An atom carries half the chemical potential of its molecule, so
\begin{equation}
\mu=\tfrac12kT\ln p+\text{const}(T),
\label{mu}
\end{equation}
and the pressure must rise by $e^{4\ln9}=9^4=6561$. Near the boundary, a single ordered structure is a poor description of the surface, although the error in $\gamma$ is small.

\subsection{Interacting sites}

Let each pair of neighbouring adatoms on a square lattice add an energy $v$, and let $\delta=\mu-\varepsilon$. Each site has four bonds, so $W_c$ can be shared among the bonds. A bond then carries $0$, $-\delta/4$ or $v-\delta/2$ when it has zero, one or two occupied ends. The following cases come from summing all $2^{16}$ configurations of a periodic $4\times4$ cell at 600~K.

For attraction, $v=-150$~meV, the clean and full surfaces meet at $\delta=2v=-300$~meV, where both have $W=0$ and a half-occupied bond costs 75~meV. The error there is 0.24~meV/\AA$^2$, far below the bound. Of this, $kT\ln2/(16a)=0.22$~meV/\AA$^2$ is due to having two equal lowest states in a finite cell, and that part vanishes as $M$ grows. Strong attraction thus suppresses the configurational term even at the boundary: mixed configurations cost too much.

For repulsion, $v=+150$~meV, the clean surface meets a half-covered chequerboard at $\delta=0$. Every arrangement without neighbouring adatoms has $W=0$ there, and the error is 2.2~meV/\AA$^2$.

The bound assumes that the lowest configuration is among the candidates. For $0<\delta<4v$ the lowest bond value is $-\delta/4$, and the chequerboard attains it on every bond. With two bonds per site its energy per site is $-\delta/2$. At $\delta=300$~meV this is $-150$~meV, while the clean and full surfaces both have zero. A diagram with only those two phases is wrong by $150/10=15$~meV/\AA$^2$. This is a missing energy, not a missing entropy, and it persists at $T=0$.

\section{The shift of a boundary}

Let two phases differ by one adatom per site, by an energy $\Delta E$ and by a neglected free energy $\Delta F$ per site. They are in equilibrium when
\begin{equation}
\Delta E+\Delta F-\mu=0 .
\end{equation}
Leaving out $\Delta F$ would place the boundary at $\mu=\Delta E$, so including it shifts the boundary by $\delta\mu=\Delta F$. By Eq.~(\ref{mu}), the boundary pressure at fixed $T$ is multiplied by
\begin{equation}
\frac{p_{\rm new}}{p_{\rm old}}=e^{2\Delta F/kT}.
\end{equation}
For $r=0.5$, $\Delta F=-109$~meV per site, and the factor is $e^{-2(109.1)/51.70}\approx0.015$. For $r=0.7$, $\Delta F=-56$~meV and the factor is 0.11. Softening under the adatoms favours the covered surface, which becomes stable at a lower pressure. These factors come from softening alone; the new modes of the adatom add their own $f$ to $\Delta F$. An error of 11~meV/\AA$^2$, modest in a plot of $\gamma$, is here a factor of nearly 70 in pressure.

\section{Cases and their use}

\begin{center}
\begin{tabular}{lr}
\hline
Neglected term & meV/\AA$^2$ \\
\hline
Pressure, 1 atm & 0.002 \\
Pressure, 100 atm & 0.19 \\
Softening, $r=0.7$, 300 K & $-3.0$ \\
Softening, $r=0.7$, 600 K & $-5.6$ \\
Softening, $r=0.5$, 600 K & $-10.9$ \\
Softening, $r=0.5$, 1000 K & $-18.0$ \\
One new 400 meV mode, 600 K & $20.0$ \\
Configurations, at boundary, 600 K & $-3.6$ \\
Configurations, 200 meV away, 600 K & $-0.1$ \\
\hline
\end{tabular}
\end{center}
The last two rows are for independent sites.

The bounds may be added. If pressure and vibrations shift every $W_c$ by at most $B$ in magnitude, each Boltzmann factor changes by a factor between $e^{-B/kT}$ and $e^{B/kT}$. So does their sum, and $-kT\ln\sum_c e^{-W_c/kT}$ moves by at most $B$. At 1~atm and 600~K, with three independent paired modes of 30~meV per site, softened to no less than half their frequency, and with the lowest configuration among the candidates, the lowest surface energy is in error by at most
\begin{equation}
0.002+11.05+3.58\approx14.6\ \text{meV/\AA}^2
\end{equation}
relative to a clean surface with unsoftened modes. New modes come in addition.

For the order of two given structures, the pressure and vibrational bounds on their difference are what count. If one structure softens modes and the other stiffens them, their two bounds relative to the clean surface add. Where their surface energies, with the free energy of any new modes included, differ by more than this, the order is safe, given some margin where coupled modes make Eq.~(\ref{vib}) an estimate rather than a bound. Where they differ by less, the vibrations should be computed; and within a few $kT$ of a boundary in $\mu$, the configurations should be summed unless attraction of several $kT$ per bond suppresses them. The numerical check compares these formulas with relaxed stacks, level sums and complete enumeration.

\section*{Table of computed values}
\begin{verbatim}
Site area a: 10.0 A^2
Excess thickness w: 3.0 A
Temperature: 600 K
Thermal energy kT: 51.70 meV
1 atm as energy density: 0.000632 meV/A^3
p*w at 1 atm: 0.00190 meV/A^2
p*w at 100 atm: 0.190 meV/A^2
Pressure where p*w = 1 meV/A^2: 527 atm
Layer stack: test pressure: 1000 atm
Layer stack: excess thickness, both faces: 2.5629 A
Layer stack: exact change, both faces: 1.62121 meV/A^2
Layer stack: p*w, both faces: 1.62081 meV/A^2
Reference mode quantum: 30.0 meV
Paired modes per site: 3
Mean mode energy U at 600 K: 53.15 meV
Vibrations r=0.7, 300 K: change -2.98, bound 3.07 meV/A^2
Vibrations r=0.7, 600 K: change -5.64, bound 5.69 meV/A^2
Vibrations r=0.7, 1000 K: change -9.29, bound 9.31 meV/A^2
T where |change| = 10 meV/A^2, r=0.7: 1078 K
Vibrations r=0.5, 300 K: change -5.70, bound 5.97 meV/A^2
Vibrations r=0.5, 600 K: change -10.91, bound 11.05 meV/A^2
Vibrations r=0.5, 1000 K: change -18.02, bound 18.10 meV/A^2
T where |change| = 10 meV/A^2, r=0.5: 548 K
Chain, outer r=0.5: exact change: -36.916 meV
Chain: classical kT ln r: -35.838 meV
Chain: with quantum correction: -36.926 meV
Three new 60 meV modes, 300 K: 8.20 meV/A^2
Three new 60 meV modes, 600 K: 3.17 meV/A^2
Three new 60 meV modes, 1000 K: -8.84 meV/A^2
One new 400 meV mode, 600 K: 20.00 meV/A^2
Configurational maximum kT ln2/a: 3.584 meV/A^2
Independent sites, 200 meV from boundary: 0.107 meV/A^2
Coverage 0.1 to 0.9: width in mu: 227.2 meV
Same width: pressure factor, diatomic gas: 6561
Attraction -150 meV, at boundary mu-eps=-300 meV: 0.242 meV/A^2
  part from two degenerate states of the finite cell: 0.224 meV/A^2
Repulsion +150 meV, at boundary mu-eps=0: 2.171 meV/A^2
Ordered phase omitted, +150 meV, mu-eps=300 meV: error: 15.00 meV/A^2
Boundary shift in mu, r=0.7: -56.4 meV
Boundary pressure multiplied by, r=0.7: 0.1127
Boundary shift in mu, r=0.5: -109.1 meV
Boundary pressure multiplied by, r=0.5: 0.0147
Sum of three bounds, 1 atm, 600 K, r=0.5: 14.64 meV/A^2
\end{verbatim}
